# Self-heating of a barrier oxide and its water layer during anodising

## Definitions and conventions

A metal sheet is covered by a barrier oxide of thickness $d$. Outside the oxide lies a water layer of thickness $L$ that does not take part in the stirring of the bath. The coordinate $x$ runs from the metal–oxide face, $x=0$, through the oxide–water face, $x=d$, to the outer edge of the stagnant layer, $x=d+L$. There the stirred bath holds the temperature at $T_{\rm b}$. All temperatures are measured from the bath:

$$\theta(x)=T(x)-T_{\rm b},\qquad \theta(d+L)=0 .$$

The heat flux $q$ is positive when heat moves towards the water. With thermal conductivity $k$,

$$q=-k\,\frac{d\theta}{dx}.$$

The conductivities $k_{\rm ox}$ and $k_{\rm w}$ are constants, and everything varies along $x$ alone. The current density is $j$, and $V$ is the voltage across the oxide itself. The voltage read at the terminals of a cell also contains the drops in the bath and at the other electrode, less the driving voltage of the cell reaction.

Two temperature differences must be kept apart. The **oxide drop** is $\theta(0)-\theta(d)$, the variation inside the film. The **surface rise** is $\theta(d)$, the amount by which the oxide surface is warmer than the bath. A film can be almost uniform in temperature and still be warm as a whole.

The example has $j=10$ mA/cm², $V=40$ V, $d=50$ nm and $L=100$ µm. The material values are rough typical ones for barrier anodic alumina on aluminium in a dilute aqueous electrolyte: $k_{\rm ox}=1.5$ and $k_{\rm w}=0.60$ W/(m K).

## The back-of-envelope argument

The electrical power per area is

$$P=jV=(0.010\ \text{A/cm}^2)(40\ \text{V})=0.40\ \text{W/cm}^2=4000\ \text{W/m}^2 .$$

Divided by the oxide thickness, this is $8\times10^{4}$ W/cm³, which suggests a very hot film. But a temperature difference depends on the flux and on the distance it must travel, $\Delta T\sim P\times\text{thickness}/k$. Taking $k\sim1$ W/(m K) for both materials gives

$$\Delta T_{\rm ox}\sim 4000\times 5\times10^{-8}\ \text{K}=0.2\ \text{mK},\qquad
\Delta T_{\rm w}\sim 4000\times10^{-4}\ \text{K}=0.4\ \text{K}.$$

The same heat crosses both layers, and the water layer is 2000 times thicker. This settles the orders of magnitude. It leaves open where in the oxide the heat is released, whether all of it leaves through the water, and whether a steady state is reached while the film grows.

## The oxide drop

In one dimension, charge conservation makes $j$ the same at every depth when charge does not accumulate. The field $E(x)$ delivers the power $jE$ per volume. If all of it becomes heat within the oxide, the heat per area is

$$P=\int_0^d jE\,dx=j\int_0^d E\,dx=jV,$$

whatever the shape of $E(x)$. The heat of the chemical reaction is treated separately below.

Suppose first that the heating is uniform, $P/d$ per volume, and that no heat leaves through the back of the metal. In the steady state the flux grows by the heat released along the way:

$$\frac{dq}{dx}=\frac{P}{d},\qquad q(0)=0\quad\Rightarrow\quad q(x)=P\,\frac{x}{d}.$$

Since $d\theta/dx=-q/k_{\rm ox}$, the oxide drop is

$$\theta(0)-\theta(d)=\frac{1}{k_{\rm ox}}\int_0^d P\,\frac{x}{d}\,dx=\frac{Pd}{2k_{\rm ox}} .$$

The factor $1/2$ arises because heat released halfway through the film has only half the film left to cross. For the example,

$$\frac{4000\times 5\times10^{-8}}{2\times1.5}\ \text{K}=0.067\ \text{mK}.$$

### Heat released at any depth

Charge carriers need not lose their energy evenly. Let $s(x)\ge0$ be any distribution of heat per volume with $\int_0^d s\,dx=P$. Then $q(x)=\int_0^x s(x')\,dx'$, and

$$\theta(0)-\theta(d)=\frac1{k_{\rm ox}}\int_0^d dx\int_0^x s(x')\,dx' .$$

The double integral covers the region $0\le x'\le x\le d$. Doing the $x$ integral first, at fixed $x'$, gives the length $d-x'$:

$$\theta(0)-\theta(d)=\frac1{k_{\rm ox}}\int_0^d s(x')\,(d-x')\,dx'=\frac{P\langle\ell\rangle}{k_{\rm ox}} ,$$

where $\langle\ell\rangle$ is the heat-weighted mean distance to the water face. Uniform heating has $\langle\ell\rangle=d/2$ and returns the earlier result. Because $\langle\ell\rangle$ cannot exceed $d$,

$$\theta(0)-\theta(d)\le\frac{Pd}{k_{\rm ox}}=0.13\ \text{mK}.$$

The bound is approached when all the heat is released next to the metal. As an intermediate case, let $s$ fall off from the metal as $e^{-x/\lambda}$ with $\lambda=10$ nm. Then $\langle\ell\rangle=40.34$ nm, and the formula gives

$$\frac{4000\times4.034\times10^{-8}}{1.5}\ \text{K}=0.108\ \text{mK}.$$

A numerical solution of the heat equation for oxide and water together, with this source, gives the same drop.

The bound also holds if some heat leaves through the metal. Then $q(0)$ is negative and $q(d)$ positive, and their magnitudes add up to $P$. Since $q$ rises steadily from one value to the other, $|q|\le P$ everywhere. The temperature difference between any two points of the oxide is therefore at most $\int_0^d|q|\,dx/k_{\rm ox}\le Pd/k_{\rm ox}$.

For the bound to reach 1 mK at this power and thickness, the conductivity would have to fall to

$$k_{\rm ox}=\frac{Pd}{1\ \text{mK}}=0.20\ \text{W/(m K)},$$

between seven and eight times below the value used. The statement "under a millikelvin" thus survives a considerable error in $k_{\rm ox}$.

## The surface rise

With the back of the metal insulated, the whole flux $P$ enters the water. If no heat is released there, $q=P$ throughout the layer, and

$$\theta(d)=\frac1{k_{\rm w}}\int_d^{d+L}P\,dx=\frac{PL}{k_{\rm w}}
=\frac{4000\times10^{-4}}{0.60}\ \text{K}=0.67\ \text{K}.$$

There is no factor $1/2$ here, because all the heat crosses the whole layer. The ratio of the surface rise to the oxide drop, for uniform heating, is

$$\frac{PL/k_{\rm w}}{Pd/(2k_{\rm ox})}=2\,\frac Ld\,\frac{k_{\rm ox}}{k_{\rm w}}=2\times2000\times2.5=10\,000 .$$

The power cancels, so changing the current or the voltage at fixed thicknesses leaves the ratio unchanged. Most of it comes from the ratio of lengths.

### Heat leaving through the back

Let the back of the sheet pass heat to the bath with conductance $h$ per area. The oxide and metal are treated as sharing one temperature $\theta_{\rm s}$. Heat then leaves by two parallel paths:

$$P=\frac{k_{\rm w}}L\,\theta_{\rm s}+h\,\theta_{\rm s}\quad\Rightarrow\quad
\theta_{\rm s}=\frac{P}{k_{\rm w}/L+h}.$$

For $h\to0$ this is the previous result. If the back is wetted by an equal stagnant layer but carries no current, $h=k_{\rm w}/L$, and the rise is halved to 0.33 K. If both faces are anodised alike, the heat doubles along with the conductance, and each surface is again at 0.67 K. What counts is the heat produced per wetted area.

## Is the state steady while the oxide grows?

In barrier growth the current itself thickens the film, so 40 V at 10 mA/cm² is a state the film passes through. The steady formula applies if the temperature can keep up.

Forming one $\text{Al}_2\text{O}_3$ unit takes two aluminium atoms to the charge state $3+$ and releases six electrons. If all the current forms oxide and none dissolves, $j/(6F)$ moles form per area and time, where $F$ is the Faraday constant. Multiplying by the molar mass $M$ and dividing by the density $\rho$ gives the growth rate

$$v=\frac{jM}{6F\rho}=5.7\ \text{nm/s}$$

for $M=101.96$ g/mol and $\rho=3.1$ g/cm³. Starting from a bare surface, the film needs $t_{\rm g}=d/v=8.8$ s. If the field stays constant at constant current, the voltage is proportional to thickness, and the heating rises linearly: $P(t)=at$ with $a=P/t_{\rm g}$.

Let $C_{\rm m}$ be the heat capacity of the metal sheet per area and $c$ that of water per volume. The oxide's own heat capacity is neglected, since the film is $10^4$ times thinner than the 0.5 mm sheet. In the water, let $u$ be the distance from the outer edge, so that $u=0$ at the bath and $u=L$ at the oxide. The equations are

$$c\,\frac{\partial\theta}{\partial t}=k_{\rm w}\frac{\partial^2\theta}{\partial u^2},\qquad
C_{\rm m}\frac{\partial\theta}{\partial t}\Big|_{u=L}=at-k_{\rm w}\frac{\partial\theta}{\partial u}\Big|_{u=L}.$$

The second says that the metal stores the heat which does not enter the water. Once the start has been forgotten, the temperature follows the ramp with a constant deficit:

$$\theta=a\left[\frac{u\,t}{k_{\rm w}}-g(u)\right],\qquad g(0)=0 .$$

Inserting this in the water equation gives $c\,u/k_{\rm w}=-k_{\rm w}g''$. Two integrations yield

$$g=Bu-\frac{c\,u^3}{6k_{\rm w}^2}.$$

The surface condition becomes $C_{\rm m}L/k_{\rm w}=t-\left[t-k_{\rm w}g'(L)\right]=k_{\rm w}g'(L)$. With $g'(L)=B-cL^2/(2k_{\rm w}^2)$ it fixes the constant:

$$B=\frac{C_{\rm m}L}{k_{\rm w}^2}+\frac{cL^2}{2k_{\rm w}^2}.$$

Hence

$$g(L)=\frac{C_{\rm m}L^2}{k_{\rm w}^2}+\frac{cL^3}{k_{\rm w}^2}\left(\frac12-\frac16\right)=\frac{L}{k_{\rm w}}\,\tau,\qquad
\tau=\frac L{k_{\rm w}}\left(C_{\rm m}+\frac{cL}{3}\right),$$

and the surface temperature is $(aL/k_{\rm w})(t-\tau)$. It is the steady value belonging to the power a time $\tau$ earlier.

For the 0.5 mm sheet with 2.4 J/(cm³ K), $C_{\rm m}=1200$ J/(m² K). For water with 4.18 J/(cm³ K), $cL/3=139$ J/(m² K). Therefore

$$\tau=\frac{10^{-4}}{0.60}\,(1200+139)\ \text{s}=0.22\ \text{s},\qquad \frac{\tau}{t_{\rm g}}=2.5\,\% .$$

When the growing film reaches 40 V, its surface is at 0.65 K instead of 0.67 K. A numerical integration in time, started with everything at bath temperature, also gives 0.65 K, so the initial transient has died out by then. Most of the delay comes from the metal. A much thicker sheet, or faster growth, would make the steady estimate too high.

What follows depends on the control. If the current is held, the film thickens and the heating rises with the voltage. If the voltage is held, the current of a barrier film falls, and the heating falls with it. A sustained 0.67 K requires the product $jV$ to stay constant, for instance with both factors steady because the oxide dissolves as fast as it forms.

## Sizes of the neglected effects

**Reaction heat.** For the overall reaction $2\,\text{Al}+3\,\text{H}_2\text{O}\to\text{Al}_2\text{O}_3+3\,\text{H}_2$ the enthalpy change is roughly $\Delta H=-820$ kJ per mole of oxide. The heat produced in the whole cell is the electrical energy supplied at the terminals minus the enthalpy gained by the substances. Since $\Delta H$ is negative, the heat exceeds current times terminal voltage by the equivalent of a voltage

$$-\frac{\Delta H}{6F}=1.42\ \text{V}.$$

If the 40 V were read at the terminals, with all other drops negligible and all the heat at the anode, the surface rise would be larger by 0.024 K, or 3.5 % of its value. Here, however, $V$ is the drop across the oxide. The terminal voltage is the sum of such dissipative drops minus the driving voltage of the reaction, $-\Delta G/6F\approx1.50$ V for $\Delta G\approx-870$ kJ/mol. Beyond the dissipative drops the whole cell then has only the reversible heat, $1.42-1.50\approx-0.09$ V before rounding, a slight cooling. Its division between the two electrodes is not determined here, so these are sizes and not corrections to apply.

**Heat released in the water layer.** With electrolyte conductivity $\sigma$, the current releases $j^2/\sigma$ per volume. The heat equation is linear, so this contribution can be added separately. As in the oxide, it grows into a flux that starts from zero at the oxide side:

$$\Delta\theta=\frac1{k_{\rm w}}\int_0^L\frac{j^2}{\sigma}\,z\,dz=\frac{j^2L^2}{2\sigma k_{\rm w}}=0.083\ \text{mK}$$

for $\sigma=10$ mS/cm, where $z$ is the distance from the oxide. This is negligible beside 0.67 K, yet comparable with the drop inside the oxide.

**The oxide–water interface.** A rough interface resistance of $10^{-8}$ m² K/W gives a temperature step of $4000\times10^{-8}$ K $=0.04$ mK. It is comparable with the oxide drop, but it shifts the whole oxide and does not add to the variation inside it.

**Buoyancy.** Warm water, with expansion coefficient $\beta$ and kinematic viscosity $\nu$, is driven by the acceleration $g_0\beta\theta$, where $g_0$ is that of gravity. Balancing this against viscous drag, $\nu w/L^2$, gives a speed $w\sim g_0\beta\theta L^2/\nu$. Heat carried by the flow compares with heat conducted as $wL/D$, where $D=k_{\rm w}/c$. This ratio is the Rayleigh number,

$$\text{Ra}=\frac{g_0\beta\,\theta L^3}{\nu D}\approx0.01$$

for $\beta=2.1\times10^{-4}$ K⁻¹ and $\nu=1.0$ mm²/s. Conduction therefore dominates in the 100 µm layer. At fixed heat flux $\theta\propto L$, so $\text{Ra}\propto L^4$. For a 1 mm layer the conduction formula gives 6.7 K, but Ra is then about 100, and this argument no longer justifies leaving the flow out.

## Comparison

| Quantity | Envelope | Derivation |
|---|---|---|
| Oxide drop | 0.2 mK | 0.067 mK, at most 0.13 mK |
| Surface rise | 0.4 K | 0.67 K |
| Ratio | 2000 | 10 000 |

The envelope overstates the oxide drop threefold: a factor 2 because it sends all the heat through the whole film, and a factor 1.5 from the conductivity. It understates the surface rise because water conducts less well than the assumed 1 W/(m K). The two errors act in opposite directions and change the ratio by $2\times1.5/0.60=5$. The conclusion that the oxide is nearly isothermal through its thickness and the water layer sets its temperature is the same in both columns.

Set beside real anodising of aluminium, the field $V/d=8$ MV/cm, or 1.25 nm of oxide per volt, is of the right size for a barrier film. The least certain input is $L$. A stirred bath has no sharp boundary between still and moving water, so $L$ stands for the thickness of still water that would have the same thermal resistance. The surface rise is proportional to it, and a layer twice as thick gives twice the rise. The 100 µm of the example stands for very vigorous stirring. For smooth flow along a plate 5 cm long, the usual laminar heat-transfer formula gives about 100 µm at 3 m/s, but about 0.56 mm at 0.1 m/s. The steady rise is then 3.7 K, and the delay $\tau$ grows to about 1.8 s, so a film growing at this rate stays further below the steady value. The insulated back is another assumption that may fail in a real cell, and an idle wetted back can halve the result.

The one-dimensional picture also needs an even water layer and an even current. In smooth flow along a plate the still layer is thinner at the leading edge, and the thicknesses just given are averages. On a 0.5 mm sheet 5 cm long, the surface temperature can therefore differ by tenths of a kelvin or more along the film, even at uniform current.

The field is about 0.8 of a rough breakdown field of 10 MV/cm. A film growing at constant field has this same ratio at every voltage, so the ratio does not tell how close the film is to breakdown at 40 V. If the current gathers at weak spots, the local heating follows the local current density. At 40 V, in a spot much wider than the film is thick, the bound on the oxide drop passes 1 mK once the local current density exceeds 7.5 times the average. This limit concerns the drop through the film. Differences along the film can pass 1 mK sooner. The extra heat of a small spot flows mostly into the metal and spreads there, so the difference is set by the metal's conductivity and hardly depends on $L$. On the 0.5 mm sheet, taken as pure aluminium with a conductivity of 237 W/(m K), the centre of a spot of 0.1 mm radius carrying twice the average current is about 1.4 mK warmer in the metal, and about 1.5 mK warmer at the oxide surface, than a point three radii away. The millikelvin statement therefore concerns the drop through the thickness of a uniformly growing film where no heat enters the oxide from the metal. Within roughly a millimetre of the leading edge the sheet carries heat in sideways and passes it out through the oxide, and there the drop can exceed $Pd/k_{\rm ox}$ even at uniform current. It does not cover temperature differences along the film, or a film that is breaking down. The numerical output below lists the main inputs and results.

## Table of computed values

```
INPUTS (material values rough)
current density                    10.0 mA/cm2
voltage across oxide               40.0 V
oxide thickness                    50.0 nm
water layer thickness              100.0 um
oxide thermal conductivity         1.50 W/(m K)
water thermal conductivity         0.60 W/(m K)
water heat capacity                4.18 J/(cm3 K)
metal heat capacity                2.40 J/(cm3 K)
metal sheet thickness              0.50 mm
oxide density                      3.10 g/cm3
oxide molar mass                   101.96 g/mol
reaction enthalpy per Al2O3        -820 kJ/mol
electrolyte conductivity           10.0 mS/cm
interface thermal resistance       1.0e-08 m2 K/W
water thermal expansion            2.1e-04 1/K
water kinematic viscosity          1.00 mm2/s
breakdown field                    10.0 MV/cm
MAIN RESULTS
heat per area                      0.400 W/cm2
heat per oxide volume              8.00e+04 W/cm3
oxide drop, uniform heat, formula  0.0667 mK
oxide drop, uniform heat, solver   0.0667 mK
mean heat distance, crowded source 40.34 nm
oxide drop, crowded source, solver 0.1076 mK
oxide drop, upper bound            0.1333 mK
oxide conductivity for 1 mK bound  0.200 W/(m K)
surface rise over bath, formula    0.6667 K
surface rise over bath, solver     0.6667 K
ratio surface rise / oxide drop    10000
surface rise, 1 mm water layer     6.67 K
surface rise, both sides cooled    0.3333 K
GROWTH AND DELAY
oxide growth rate                  5.68 nm/s
time to grow the oxide             8.80 s
thermal delay                      0.223 s
shortfall from delay               2.54 %
surface rise at 40 V while growing 0.6498 K
NEGLECTED EFFECTS
reaction heat as voltage           1.42 V
surface rise from reaction heat    0.0236 K
surface rise from electrolyte heat 0.0833 mK
drop at oxide-water interface      0.0400 mK
Rayleigh number of water layer     0.0096
field in oxide                     8.00 MV/cm
field / breakdown field            0.80
```
